# Resistance Change of n-Type Silicon Beside a Through-Silicon Via: a program that tests the result

```python
"""Linear piezoresistance around a through-silicon via in n-type (001) silicon.

Result under test, for current density along [110]:
    d(rho)/rho = pi44 * S * (R/r)^2 * cos(2 theta),
so its magnitude outside the via never exceeds |pi44| * S.
R: via radius, S: radial stress at the via edge, r: distance from the axis,
theta: azimuth from [110]. Cube axes are x=[100], y=[010], z=[001].
The law assumes the plane stress field of a long via, far from the wafer
surface, with isotropic elasticity and first-order piezoresistance.
The program also sizes valley repopulation, elastic anisotropy and others.
Stresses are in GPa, compliances and pi coefficients in 1/GPa, lengths in um.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

# Given data and rough typical silicon parameters
PI11, PI12, PI44 = -1.02, 0.53, -0.136
S_EDGE = 0.325
R_VIA = 2.5
S11, S12, S44 = 7.7e-3, -2.1e-3, 12.6e-3
XI_U = 9.0                    # uniaxial deformation potential, eV
M_L, M_T = 0.92, 0.19         # valley masses in free-electron masses
T_USE, T_HOT = 300.0, 400.0   # K
N_EL = 1e16                   # electrons per cm^3
LIMIT = 0.05
K_EV = const.k / const.e
CURRENT = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)


def via_stress(r, theta, edge=S_EDGE):
    """Isotropic via stress as a 3x3 tensor in cube axes."""
    phi = theta + np.pi / 4
    radial = np.array([np.cos(phi), np.sin(phi), 0.0])
    hoop = np.array([-np.sin(phi), np.cos(phi), 0.0])
    size = edge * (R_VIA / r) ** 2
    return size * (np.outer(radial, radial) - np.outer(hoop, hoop))


def linear_change(stress):
    """Relative resistivity change along [110] from the full cubic tensor."""
    change = PI44 * stress
    normal = np.diag(stress)
    np.fill_diagonal(change, PI11 * normal + PI12 * (normal.sum() - normal))
    return CURRENT @ change @ CURRENT


def valley_change(stress, temperature=T_USE):
    """Repopulation only: changes for fixed current and fixed field direction."""
    normal = np.diag(stress)
    strain = S11 * normal + S12 * (normal.sum() - normal)
    weight = np.exp(-XI_U * strain / (K_EV * temperature))
    weight /= weight.sum()
    conductivity = weight / M_L + (1 - weight) / M_T
    reference = (1 / M_L + 2 / M_T) / 3
    narrow = reference * np.mean(1 / conductivity[:2]) - 1
    wide = reference / np.mean(conductivity[:2]) - 1
    return narrow, wide


# Elastic field: Hooke's law applied to the displacement C/r
x, y = sp.symbols("x y", real=True)
c, lam, mu = sp.symbols("c lambda mu", positive=True)
ux, uy = c * x / (x**2 + y**2), c * y / (x**2 + y**2)
dil = sp.diff(ux, x) + sp.diff(uy, y)
sxx = lam * dil + 2 * mu * sp.diff(ux, x)
syy = lam * dil + 2 * mu * sp.diff(uy, y)
sxy = mu * (sp.diff(ux, y) + sp.diff(uy, x))
assert sp.simplify(sp.diff(sxx, x) + sp.diff(sxy, y)) == 0
assert sp.simplify(sp.diff(sxy, x) + sp.diff(syy, y)) == 0
assert sp.simplify(sxx + syy) == 0
assert sp.simplify(lam * dil) == 0          # axial stress in plane strain
assert sp.simplify(sxx.subs(y, 0) + 2 * mu * c / x**2) == 0

# Full tensor projection against the short law, and the bound
bound = abs(PI44) * S_EDGE
angles = np.linspace(0, np.pi, 181)
largest = 0.0
for radius in R_VIA * np.linspace(1, 5, 21):
    for angle in angles:
        direct = linear_change(via_stress(radius, angle))
        law = PI44 * S_EDGE * (R_VIA / radius) ** 2 * np.cos(2 * angle)
        assert abs(direct - law) < 1e-12
        largest = max(largest, abs(direct))
assert abs(largest - bound) < 1e-12
assert largest < LIMIT
edge_110 = linear_change(via_stress(R_VIA, 0.0))
edge_100 = linear_change(via_stress(R_VIA, np.pi / 4))
edge_1m10 = linear_change(via_stress(R_VIA, np.pi / 2))

stress_needed = LIMIT / abs(PI44)
formal_radius = R_VIA * np.sqrt(bound / LIMIT)
one_percent_radius = R_VIA * np.sqrt(bound / 0.01)
assert abs(abs(linear_change(via_stress(one_percent_radius, 0))) - 0.01) < 1e-12
assert abs(abs(linear_change(via_stress(R_VIA, 0, stress_needed))) - LIMIT) < 1e-12
assert formal_radius < R_VIA

# Radial resistor along [110], starting at the via edge
start, end = R_VIA, R_VIA + 10.0
mean_quad = quad(lambda q: linear_change(via_stress(q, 0)), start, end)[0]
mean_quad /= end - start
mean_law = PI44 * S_EDGE * R_VIA**2 / (start * end)
assert abs(mean_quad - mean_law) < 1e-9

# Valley repopulation: expansion and first-order coefficient
g = (1 / M_T - 1 / M_L) / (1 / M_L + 2 / M_T)
delta = XI_U * (S11 - S12) * S_EDGE / (K_EV * T_USE)
small = 0.01
numeric = valley_change(via_stress(R_VIA, np.pi / 4, small * S_EDGE))[0]
series = (g**2 + g / 6) * (small * delta) ** 2
assert abs(numeric / series - 1) < 1e-2
tiny = 1e-5


def valley_resistivity_x(pull):
    strain = np.array([S11, S12, S12]) * pull
    weight = np.exp(-XI_U * strain / (K_EV * T_USE))
    weight /= weight.sum()
    return 1 / (weight[0] / M_L + (1 - weight[0]) / M_T)


pi11_valley = (valley_resistivity_x(tiny) - valley_resistivity_x(-tiny))
pi11_valley /= 2 * tiny * valley_resistivity_x(0.0)
assert abs(pi11_valley / PI11 - 1) < 0.3    # simple model, constant scattering

narrow_edge, wide_edge = valley_change(via_stress(R_VIA, np.pi / 4))
narrow_hot = valley_change(via_stress(R_VIA, np.pi / 4), T_HOT)[0]


def worst_combined(radius):
    values = []
    for angle in angles:
        stress = via_stress(radius, angle)
        values.append(abs(valley_change(stress)[0] + PI44 * stress[0, 1]))
    return max(values)


assert worst_combined(R_VIA) > LIMIT
safe_radius = brentq(lambda q: worst_combined(q) - LIMIT, R_VIA, 5 * R_VIA)


# Cubic elasticity: uniform radial traction S on the edge of a round hole
def edge_stress(phi, b11, b12, b66, axial):
    """Edge stress from two complex potentials; axial = szz/(sxx+syy)."""
    roots = np.roots([b11, 0, 2 * b12 + b66, 0, b11])
    m = roots[roots.imag > 0]
    amp = np.linalg.solve(np.array([np.ones(2), m]),
                          np.array([S_EDGE / 2, 1j * S_EDGE / 2]))
    slope = -1j * amp * np.exp(-1j * phi) / (m * np.cos(phi) - np.sin(phi))
    xx = 2 * np.sum(m**2 * slope).real
    yy = 2 * np.sum(slope).real
    xy = -2 * np.sum(m * slope).real
    return np.array([[xx, xy, 0], [xy, yy, 0], [0, 0, axial * (xx + yy)]])


plane_stress = (S11, S12, S44, 0.0)
plane_strain = (S11 - S12**2 / S11, S12 - S12**2 / S11, S44, -S12 / S11)
near_isotropic = (S11, S12, 2 * (S11 - S12) * 1.0001, 0.0)
worst_aniso, trace_aniso = [], []
for case in (plane_stress, plane_strain, near_isotropic):
    changes, traces = [], []
    for phi in angles:
        stress = edge_stress(phi, *case)
        normal = np.array([np.cos(phi), np.sin(phi), 0.0])
        assert np.allclose(stress @ normal, S_EDGE * normal, atol=1e-8)
        changes.append(abs(linear_change(stress)))
        traces.append(abs(stress[0, 0] + stress[1, 1]))
    worst_aniso.append(max(changes))
    trace_aniso.append(max(traces))
assert trace_aniso[2] < 1e-3 * S_EDGE
assert abs(worst_aniso[2] - bound) < 1e-3 * bound

# Resistor dimensions (length over cross-section) and degeneracy
strain_edge = np.diag(np.diag(via_stress(R_VIA, 0))) * (S11 - S12)
strain_edge = strain_edge + S44 / 2 * (via_stress(R_VIA, 0)
                                     - np.diag(np.diag(via_stress(R_VIA, 0))))
along = CURRENT @ strain_edge @ CURRENT
shape_change = 2 * along - np.trace(strain_edge)
mass_dos = (M_L * M_T**2) ** (1 / 3) * const.m_e
n_c = 12 * (2 * np.pi * mass_dos * const.k * T_USE / const.h**2) ** 1.5 * 1e-6

print(f"pi11, pi12, pi44 = {PI11}, {PI12}, {PI44} per GPa")
print(f"edge stress S = {1e3 * S_EDGE:.0f} MPa")
print(f"via radius R = {R_VIA} um")
print(f"s11, s12, s44 = {1e3*S11:.1f}, {1e3*S12:.1f}, {1e3*S44:.1f} per TPa")
print(f"deformation potential = {XI_U} eV")
print(f"masses m_l, m_t = {M_L}, {M_T} electron masses")
print(f"temperature = {T_USE:.0f} K, kT = {1e3 * K_EV * T_USE:.2f} meV")
print("-- linear law, isotropic elasticity --")
print(f"bound |pi44| S = {100 * bound:.2f} %")
print(f"largest change on the grid = {100 * largest:.2f} %")
print(f"edge change at [110] azimuth = {100 * edge_110:+.2f} %")
print(f"edge change at <100> azimuth = {100 * abs(edge_100):.2f} %")
print(f"edge change at [-110] azimuth = {100 * edge_1m10:+.2f} %")
print(f"edge stress needed for 5 % = {1e3 * stress_needed:.0f} MPa")
print(f"formal 5 % radius = {formal_radius:.2f} um")
print(f"formal 5 % radius / R = {formal_radius / R_VIA:.3f}")
print(f"1 % radius at [110] azimuth = {one_percent_radius:.2f} um")
print(f"radial resistor from {start} to {end} um")
print(f"its mean change = {100 * mean_quad:+.2f} %")
print("-- valley repopulation, isotropic elasticity --")
print(f"mass factor g = {g:.3f}")
print(f"valley shift at edge = {1e3 * delta * K_EV * T_USE:.1f} meV")
print(f"delta = shift/kT = {delta:.2f}")
print(f"second-order estimate = {100*(g**2 + g/6)*delta**2:+.1f} %")
print(f"full sum, narrow resistor, <100> edge = {100*narrow_edge:+.1f} %")
print(f"full sum, wide short resistor, same = {100*wide_edge:+.1f} %")
print(f"narrow resistor at {T_HOT:.0f} K, same S = {100*narrow_hot:+.1f} %")
print(f"pi11 from the valley model = {pi11_valley:.2f} per GPa")
print(f"valleys + pi44 reach 5 % at r = {safe_radius:.2f} um")
print(f"that radius / R = {safe_radius / R_VIA:.2f}")
print("-- elastic anisotropy, linear law at the edge --")
print(f"largest trace, plane stress = {1e3 * trace_aniso[0]:.0f} MPa")
print(f"largest trace, plane strain = {1e3 * trace_aniso[1]:.0f} MPa")
print(f"largest change, plane stress = {100 * worst_aniso[0]:.2f} %")
print(f"largest change, plane strain = {100 * worst_aniso[1]:.2f} %")
print("-- smaller effects --")
print(f"length/area change at [110] edge = {100 * shape_change:+.2f} %")
print(f"electron density = {N_EL:.0e} per cm3")
print(f"density / band density of states = {N_EL / n_c:.1e}")
print("tests ok")
```

It prints:

```
pi11, pi12, pi44 = -1.02, 0.53, -0.136 per GPa
edge stress S = 325 MPa
via radius R = 2.5 um
s11, s12, s44 = 7.7, -2.1, 12.6 per TPa
deformation potential = 9.0 eV
masses m_l, m_t = 0.92, 0.19 electron masses
temperature = 300 K, kT = 25.85 meV
-- linear law, isotropic elasticity --
bound |pi44| S = 4.42 %
largest change on the grid = 4.42 %
edge change at [110] azimuth = -4.42 %
edge change at <100> azimuth = 0.00 %
edge change at [-110] azimuth = +4.42 %
edge stress needed for 5 % = 368 MPa
formal 5 % radius = 2.35 um
formal 5 % radius / R = 0.940
1 % radius at [110] azimuth = 5.26 um
radial resistor from 2.5 to 12.5 um
its mean change = -0.88 %
-- valley repopulation, isotropic elasticity --
mass factor g = 0.360
valley shift at edge = 28.7 meV
delta = shift/kT = 1.11
second-order estimate = +23.3 %
full sum, narrow resistor, <100> edge = +21.1 %
full sum, wide short resistor, same = +5.9 %
narrow resistor at 400 K, same S = +12.4 %
pi11 from the valley model = -0.82 per GPa
valleys + pi44 reach 5 % at r = 3.69 um
that radius / R = 1.48
-- elastic anisotropy, linear law at the edge --
largest trace, plane stress = 89 MPa
largest trace, plane strain = 98 MPa
largest change, plane stress = 7.22 %
largest change, plane strain = 6.08 %
-- smaller effects --
length/area change at [110] edge = +0.41 %
electron density = 1e+16 per cm3
density / band density of states = 3.6e-04
tests ok
```
